# How a 0.1 eV Barrier Error Changes a Classical Hopping Rate

## The form of the answer

A particle of mass \(m\) moves classically in a periodic potential with site spacing \(a\). Its potential energy is

\[
V(x)=A\,u+B\,u^2,\qquad u=\sin^2(\pi x/a),
\]

with wells at \(u=0\) and barrier tops at \(u=1\). The barrier height is \(E=A+B\). Let \(k\) be the one-way rate, the number of hops per unit time through one chosen barrier.

The rate can depend on \(m\), \(a\), \(k_BT\), \(A\) and \(B\). These five quantities involve three independent dimensions, so they form two dimensionless groups, and

\[
k=\frac1a\sqrt{\frac{k_BT}{m}}\;\Phi\!\left(\frac{A}{k_BT},\frac{B}{k_BT}\right).
\]

Planck's constant is absent because the motion is classical. If two calculations differ only in \(B\), the mass and the spacing cancel from the ratio of their rates.

Suppose further that the factor \(G\) by which a barrier error \(\delta\) changes the rate does not depend on the barrier to which the error is added. Two successive errors then multiply their factors:

\[
G\!\left(\frac{\delta_1+\delta_2}{k_BT}\right)=G\!\left(\frac{\delta_1}{k_BT}\right)G\!\left(\frac{\delta_2}{k_BT}\right).
\]

The continuous positive solutions are \(G(y)=e^{cy}\). The constant \(c\), and the accuracy of the supposition, must come from the rate itself. The result will be \(|c|=1\) at leading order for \(k_BT\ll A\), with a small correction that does depend on the potential.

Energies are given in eV and temperatures in K, since atomic units are unnatural for this problem.

## The rate as an equilibrium flux

Transition-state theory sets the rate equal to the equilibrium flux through the barrier top in one direction, per particle in the well. It assumes that the well stays in thermal equilibrium and that a particle crossing the top does not promptly return. Returns can be described by a transmission coefficient multiplying \(k\); it cancels from a ratio of rates if the barrier error leaves it unchanged.

The flux is the mean of \(v\,\theta(v)\), in which negative velocities count as zero, times the density at the top. The first factor follows from the Maxwell distribution:

\[
\langle v\,\theta(v)\rangle
=\frac{\int_0^\infty v\,e^{-mv^2/2k_BT}\,dv}{\int_{-\infty}^{\infty}e^{-mv^2/2k_BT}\,dv}
=\frac{k_BT/m}{\sqrt{2\pi k_BT/m}}
=\sqrt{\frac{k_BT}{2\pi m}} .
\]

Here \(\theta(v)\) is one for \(v>0\) and zero otherwise. The density at the top, for one particle in the well, is \(e^{-E/k_BT}/Z\), where

\[
Z=\int_{-a/2}^{a/2}e^{-V(x)/k_BT}\,dx .
\]

Hence

\[
k=\sqrt{\frac{k_BT}{2\pi m}}\;\frac{e^{-E/k_BT}}{Z}. \tag{1}
\]

The barrier height appears explicitly in the exponential. Any other effect of a barrier error must enter through \(Z\).

## Expansion of the well integral

Define \(t=k_BT/A\) and \(b=B/A\). The asymptotic limit is \(t\to0\) at fixed \(b\), with \(1+2b>0\) so that \(V\) rises all the way from the well to the top.

For \(0<x<a/2\),

\[
du=\frac{2\pi}{a}\sin\frac{\pi x}{a}\cos\frac{\pi x}{a}\,dx=\frac{2\pi}{a}\sqrt{u(1-u)}\,dx .
\]

The potential is even in \(x\), so the two halves of the well contribute equally:

\[
Z=\frac a\pi\int_0^1\frac{e^{-(u+bu^2)/t}}{\sqrt{u(1-u)}}\,du .
\]

At small \(t\) the integrand is concentrated at \(u\sim t\). Putting \(u=tw\) gives

\[
Z=\frac{a\sqrt t}{\pi}\int_0^{1/t}e^{-w}w^{-1/2}\,e^{-btw^2}(1-tw)^{-1/2}\,dw .
\]

The last two factors are expanded to second order in \(t\):

\[
e^{-btw^2}(1-tw)^{-1/2}
=1+t\left(\frac w2-bw^2\right)
+t^2\left(\frac{3w^2}{8}-\frac{bw^3}{2}+\frac{b^2w^4}{2}\right)+\dots
\]

The upper limit may then be moved to infinity term by term, because the omitted tails are exponentially small in \(1/t\). With the weight \(e^{-w}w^{-1/2}\), whose integral is \(\Gamma(1/2)=\sqrt\pi\), the averages are

\[
\langle w\rangle=\frac12,\quad
\langle w^2\rangle=\frac34,\quad
\langle w^3\rangle=\frac{15}{8},\quad
\langle w^4\rangle=\frac{105}{16}.
\]

Therefore \(Z=a\sqrt{t/\pi}\,(1+c_1t+c_2t^2+\dots)\), with

\[
c_1=\frac{1-3b}{4},\qquad
c_2=\frac{9}{32}-\frac{15b}{16}+\frac{105b^2}{32}.
\]

## Leading order: the Arrhenius law

Keeping the first term of \(Z\) in (1),

\[
k\simeq\sqrt{\frac{k_BT}{2\pi m}}\,\frac1a\sqrt{\frac{\pi A}{k_BT}}\;e^{-E/k_BT}
=\nu\,e^{-E/k_BT},\qquad
\nu=\frac1a\sqrt{\frac{A}{2m}} .
\]

The temperature has cancelled from the prefactor. Near the bottom \(u\simeq\pi^2x^2/a^2\), so \(V\simeq A\pi^2x^2/a^2=\tfrac12m\omega^2x^2\) with \(\omega=(\pi/a)\sqrt{2A/m}\). This gives \(\omega/2\pi=\nu\): the prefactor is the vibration frequency of the well.

The frequency depends on \(A\) but not on \(B\), because \(Bu^2\) is of fourth order in \(x\). Changing \(B\) is therefore a barrier error that leaves the Arrhenius prefactor alone. Let the true barrier be \(E\) and the barrier used be \(E+\delta\). Then

\[
\frac{k_{\rm true}}{k_{\rm used}}\simeq
\frac{\nu e^{-E/k_BT}}{\nu e^{-(E+\delta)/k_BT}}=e^{\delta/k_BT}.
\]

A barrier that is too high gives a rate that is too small, and a barrier that is too low gives a rate that is too large. In both cases the size of the error is the factor

\[
F=e^{|\delta|/k_BT}. \tag{2}
\]

For \(|\delta|=0.1\) eV the arithmetic is

\[
T=300\ {\rm K}:\quad \frac{0.1}{0.02585}=3.868,\qquad F=e^{3.868}=47.9,
\]

\[
T=1000\ {\rm K}:\quad \frac{0.1}{0.08617}=1.1605,\qquad F=e^{1.1605}=3.19 .
\]

These are the factors of about 48 and 3.2. At this order they contain neither the barrier height nor the attempt frequency.

**The limit of small error.** For \(|\delta|\ll k_BT\), expansion of (2) gives \(F\simeq1+|\delta|/k_BT\), and the relative error of the rate is proportional to the barrier error. An error of 0.1 eV is outside this limit at both temperatures. The linear form would give 4.9 instead of 47.9 at 300 K, and 2.2 instead of 3.2 at 1000 K.

## The first correction

Without the harmonic approximation, (1) gives for \(B=0\) and \(B=\delta\)

\[
\frac{k(0)}{k(\delta)}=e^{\delta/k_BT}\,\frac{Z(\delta)}{Z(0)} .
\]

The logarithm of the well integral is needed:

\[
\ln(1+c_1t+c_2t^2)=c_1t+\left(c_2-\frac{c_1^2}{2}\right)t^2+\dots
\]

Since \(c_1^2/2=(1-6b+9b^2)/32\), the second coefficient is

\[
c_2-\frac{c_1^2}{2}=\frac{9-30b+105b^2-1+6b-9b^2}{32}=\frac14-\frac{3b}{4}+3b^2 .
\]

Subtracting the values at \(b=0\) leaves

\[
\ln\frac{Z(\delta)}{Z(0)}=-\frac{3b}{4}\,t\,\bigl[1+(1-4b)t+\dots\bigr],\qquad b=\frac{\delta}{A}. \tag{3}
\]

The first correction to the exponent is thus \(-3\delta k_BT/4A^2\). Relative to the main term \(\delta/k_BT\) it is \(-\tfrac34(k_BT/A)^2\), which is small whenever the barrier is many times \(k_BT\).

Its sign has a simple origin. A positive \(B\) raises the flanks of the well as well as the top. The thermal particle is then confined a little more closely, \(Z\) falls, and the factor \(1/Z\) in the density at the top rises slightly. This offsets a little of the loss at the top, so the ratio of rates is slightly below \(F\).

## Worked example

Take the round parameters \(A=1\) eV, \(a=3\) Å and \(m=16\) u, which stand for no particular material. The attempt frequency is \(\nu=5.79\times10^{12}\ {\rm s^{-1}}\). Three barriers, 0.9, 1.0 and 1.1 eV, are obtained with \(B=-0.1\), 0 and \(+0.1\) eV. The rates below come from quadrature of the flux over velocity and position, without use of the Arrhenius law.

| Barrier (eV) | \(k\) at 300 K (s⁻¹) | \(k\) at 1000 K (s⁻¹) |
|---|---|---|
| 0.9 | \(4.36\times10^{-3}\) | \(1.63\times10^{8}\) |
| 1.0 | \(9.13\times10^{-5}\) | \(5.16\times10^{7}\) |
| 1.1 | \(1.91\times10^{-6}\) | \(1.63\times10^{7}\) |

At 300 K the ratio of neighbouring rates is 47.76, against \(F=47.855\). At 1000 K it is 3.17, against 3.19. The agreement within 1.5% of \(F\) was tested for both signs of the error.

The small differences are those of (3). At 1000 K the leading correction is

\[
-\frac34\times0.1\times0.08617=-0.00646,
\]

while quadrature gives \(-0.00697\), about 8% larger in magnitude. The bracket in (3), \(1+0.6\times0.08617=1.052\), accounts for about 5 of these 8%; higher orders supply the rest. At 300 K the leading value is \(-0.00194\), the bracket brings it to \(-0.00197\), and quadrature gives \(-0.00197\).

The Arrhenius rate itself has a larger correction than the ratio. For \(B=0\), \(c_1=1/4\), so \(k\simeq\nu e^{-A/k_BT}(1-t/4)\). At 1000 K this predicts a reduction by 2.2%; the printed rates, \(5.157\times10^7\) and \(5.281\times10^7\ {\rm s^{-1}}\), differ by 2.3%. Most of this reduction is common to the three barriers and cancels from their ratios.

## When the prefactor changes too

Suppose that the whole cosine potential is scaled, with \(B=0\) and \(A\) replaced by \(A+\delta\). The barrier again changes by \(\delta\), but so does the curvature of the well. Since \(\nu\propto\sqrt A\),

\[
\frac{k(A)}{k(A+\delta)}\simeq\sqrt{\frac{A}{A+\delta}}\;e^{\delta/k_BT}. \tag{4}
\]

The stiffer well has a higher attempt frequency, which compensates for a small part of the effect of its higher barrier. For \(A=1\) eV and \(\delta=0.1\) eV the square root is 0.953, and (4) gives 45.6 at 300 K and 3.04 at 1000 K. Quadrature gives 45.6 and 3.04 as well. The numbers 48 and 3.2 thus belong to an error of the barrier alone. In this model the accompanying change of frequency matters by about 5%, much less than the exponential.

## Consequences for diffusion

**Diffusion length.** The potential is symmetric, so hops to the left and to the right have the same rate \(k\). Suppose that after each crossing the particle settles in the next well and forgets the direction from which it came. This excludes very weak friction, under which a particle can cross several barriers before it settles. The probability \(P_n\) of being at site \(n\) then obeys

\[
\dot P_n=k\,(P_{n+1}+P_{n-1}-2P_n).
\]

Multiplying by \(n^2\), summing, and shifting the summation index in the first two terms gives

\[
\frac{d\langle n^2\rangle}{dt'}=k\sum_nP_n\bigl[(n-1)^2+(n+1)^2-2n^2\bigr]=2k,
\]

where \(t'\) is the time. For a particle that starts at \(n=0\), \(\langle x^2\rangle=2ka^2t'\). Comparison with \(\langle x^2\rangle=2Dt'\) gives \(D=ka^2\). The diffusion length \(\sqrt{2Dt'}\) is proportional to \(\sqrt k\), and its error factor is \(\sqrt F\): 6.9 at 300 K and 1.8 at 1000 K.

After \(10^6\) s at 300 K and with the 1.0 eV barrier,

\[
\sqrt{2kt'}\;a=\sqrt{2\times9.13\times10^{-5}\times10^6}\times0.3\ {\rm nm}=4.1\ {\rm nm}.
\]

With 0.9 eV the length is 28 nm, and with 1.1 eV it is 0.59 nm, about two sites. For a diffusion barrier of given thickness \(L\), the time scale \(L^2/2D\) is inversely proportional to \(k\) and carries the full factor \(F\). A layer of 4.1 nm, crossed on a scale of \(10^6\) s if the barrier is 1.0 eV, is crossed in about \(2\times10^4\) s if it is 0.9 eV.

**Required accuracy.** Setting \(F=2\) in (2) gives \(|\delta|=k_BT\ln2\), which is 0.018 eV at 300 K and 0.060 eV at 1000 K. Setting \(F=10\) for an error of 0.1 eV gives \(T=|\delta|/(k_B\ln10)=504\) K.

**A prefactor fitted at high temperature.** Let the wrong barrier \(E+\delta\) be kept, and let the prefactor be adjusted to a value \(\nu'\) that gives the right rate at \(T_2\):

\[
\nu'e^{-(E+\delta)/k_BT_2}=\nu e^{-E/k_BT_2}
\quad\Rightarrow\quad \nu'=\nu e^{\delta/k_BT_2}.
\]

At another temperature \(T_1\) the ratio of the true rate to the fitted one is

\[
\frac{\nu e^{-E/k_BT_1}}{\nu'e^{-(E+\delta)/k_BT_1}}
=\exp\!\left[\frac{\delta}{k_B}\left(\frac1{T_1}-\frac1{T_2}\right)\right].
\]

For \(T_1=300\) K and \(T_2=1000\) K the exponent is \(3.868-1.1605=2.708\), and the factor is 15. Agreement at 1000 K therefore removes the factor 3.2 but leaves a factor of 15 at 300 K.

## Where the result fails

The expansion requires \(k_BT\ll A\). When the barrier is only a few times \(k_BT\), the well integral feels the whole potential, and the picture of separate hops between equilibrated wells also loses its basis.

The classical treatment requires \(h\nu\ll k_BT\). Here \(h\nu/k_BT\) is 0.28 at 1000 K but 0.93 at 300 K, so the absolute rates at 300 K carry a quantum correction that has not been computed. In the harmonic approximation the part due to the well cancels from the ratio, because the three wells have the same frequency. The part due to tunnelling need not cancel: the curvature at the top is \(-2\pi^2(A+2B)/a^2\), and it changes by 20% when \(B\) goes from 0 to 0.1 eV.

The same change of curvature affects returns across the top. Under strong friction the transmission coefficient is proportional to the square root of the magnitude of this curvature. The ratio of the rates at \(B=0\) and \(B=0.1\) eV is then about \(F/\sqrt{1.2}\), or 9% below \(F\).

Finally, (2) applies to a single kind of barrier. If a second path with rate \(k_2\) is open and the error raises only the first barrier, the total rate changes by the factor \((k_1+k_2)/(k_1/F+k_2)\), which is smaller than \(F\). When \(k_2\gg k_1\) it tends to one, and the error of the first barrier no longer matters.

The full set of values is in the numerical output below.

## Calculated quantities

```
Model: A = 1.0 eV, mass = 16 u, a = 3.0 angstrom
Barrier error: 0.1 eV
Boltzmann constant: 8.617333e-05 eV/K
Attempt frequency: 5.788e+12 1/s
--- T = 300 K ---
kT: 0.02585 eV
delta/kT: 3.8682
F = exp(delta/kT): 47.855
Flux ratio, barrier 1.0 to 1.1 eV: 47.761
Flux ratio, barrier 0.9 to 1.0 eV: 47.759
ln(Z ratio), quadrature: -0.00197
ln(Z ratio), leading order: -0.00194
Harmonic rate, 1.0 eV: 9.189e-05 1/s
Barrier 0.9 eV: rate 4.360e-03 1/s, length after 1e6 s 2.801e+01 nm
Barrier 1.0 eV: rate 9.128e-05 1/s, length after 1e6 s 4.054e+00 nm
Barrier 1.1 eV: rate 1.911e-06 1/s, length after 1e6 s 5.865e-01 nm
Length error factor sqrt(F): 6.918
Flux ratio, scaled cosine: 45.600
Scaled-cosine formula: 45.628
Barrier error for factor 2: 0.0179 eV
h nu/kT: 0.926
--- T = 1000 K ---
kT: 0.08617 eV
delta/kT: 1.1605
F = exp(delta/kT): 3.191
Flux ratio, barrier 1.0 to 1.1 eV: 3.169
Flux ratio, barrier 0.9 to 1.0 eV: 3.167
ln(Z ratio), quadrature: -0.00697
ln(Z ratio), leading order: -0.00646
Harmonic rate, 1.0 eV: 5.281e+07 1/s
Barrier 0.9 eV: rate 1.633e+08 1/s, length after 1e6 s 5.422e+06 nm
Barrier 1.0 eV: rate 5.157e+07 1/s, length after 1e6 s 3.047e+06 nm
Barrier 1.1 eV: rate 1.627e+07 1/s, length after 1e6 s 1.711e+06 nm
Length error factor sqrt(F): 1.786
Flux ratio, scaled cosine: 3.036
Scaled-cosine formula: 3.043
Barrier error for factor 2: 0.0597 eV
h nu/kT: 0.278
--- Consequences ---
Temperature of tenfold error: 504.0 K
Flux ratio at that temperature: 9.966
Error at 300 K after refit at 1000 K: 15.00
Same, from flux rates: 15.07
D/(k a^2) from master equation: 1.000000
```
